# Burstein–Moss Shift for Parabolic Electron and Hole Bands at Zero Temperature: a numerical check

```python
"""Burstein-Moss shift for parabolic bands at zero temperature.

Result under test: the vertical absorption edge of an n-type crystal is
    E_opt = E_g + (hbar^2 k_F^2 / 2) (1/m_e + 1/m_h),  k_F = (3 pi^2 n)^(1/3)
E_g: gap, n: electron density, m_e and m_h: electron and hole masses,
k_F: Fermi wavevector. Energies in eV, lengths in nm, masses in units of
the free-electron mass. The valence top is the zero of energy.
The box test fills discrete states and searches for the cheapest transition.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/2m_0, eV nm^2
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # e^2/4 pi eps_0, eV nm
HC = sc.h * sc.c / sc.e * 1e9                      # h c, eV nm


def fermi_wavevector(density):
    return (3 * np.pi**2 * density) ** (1 / 3)


def shift_parts(density, m_e, m_h):
    k_squared = fermi_wavevector(density) ** 2
    return H2 * k_squared / m_e, H2 * k_squared / m_h


def box_transitions(density, m_e, m_h, gap, electrons):
    """Fill a periodic box and return its volume and transition energies."""
    volume = electrons / density
    step = 2 * np.pi / volume ** (1 / 3)
    i = np.arange(-36, 37) ** 2
    k2 = step**2 * (i[:, None, None] + i[None, :, None] + i[None, None, :])
    k2 = k2.ravel()
    conduction = gap + H2 * k2 / m_e
    valence = -H2 * k2 / m_h
    empty = np.argsort(conduction)[electrons // 2:]   # two spins per k
    vertical = conduction[empty] - valence[empty]
    any_k = conduction[empty].min() - valence.max()
    return volume, vertical, any_k


# Rough typical values for heavily doped n-type GaN
gap, m_e, m_h = 3.4, 0.20, 1.0
density_cm3 = 1e20
density = density_cm3 * 1e-21
eps_static, eps_high, refractive_index = 9.0, 5.3, 2.5
temperature = 300.0
m_r = 1 / (1 / m_e + 1 / m_h)
k_f = fermi_wavevector(density)
e_f, e_val = shift_parts(density, m_e, m_h)
shift = e_f + e_val
edge = gap + shift

# Filled-box search, for the example and for a second set of parameters
box_results = []
for n_i, me_i, mh_i, count in [(density, m_e, m_h, 172800),
                               (0.03, 0.35, 0.6, 120000)]:
    volume, vertical, any_k = box_transitions(n_i, me_i, mh_i, gap, count)
    part_c, part_v = shift_parts(n_i, me_i, mh_i)
    total = part_c + part_v
    found = vertical.min() - gap
    assert abs(found / total - 1) < 5e-3       # finite-box shell structure
    assert abs((any_k - gap) / part_c - 1) < 5e-3
    assert found > 1.05 * part_c               # valence part is needed
    top = gap + 1.3 * total
    counted = 2 * np.sum(vertical < top) / volume
    reduced = 1 / (1 / me_i + 1 / mh_i)
    joint = quad(lambda w: (reduced / H2) ** 1.5 * np.sqrt(w - gap)
                 / (2 * np.pi**2), gap + total, top)[0]
    assert abs(counted / joint - 1) < 1e-2     # finite-box shell structure
    box_results.append((found, any_k - gap, counted, joint))

# Room temperature: chemical potential and width of the blocking factor
kt = sc.k * temperature / sc.e


def thermal_density(mu):
    def integrand(energy):
        return ((m_e / H2) ** 1.5 * np.sqrt(energy) / (2 * np.pi**2)
                * expit((mu - energy) / kt))
    upper = e_f + 40 * kt
    return quad(integrand, 0, upper, points=[e_f], limit=200)[0]


mu = brentq(lambda x: thermal_density(x) - density, 0.5 * e_f, 1.5 * e_f)
mu_shift = mu - e_f
assert abs(mu_shift + np.pi**2 * kt**2 / (12 * e_f)) < 3e-5  # next order


def unblocked(photon):
    electron_energy = (photon - gap) * m_r / m_e
    return expit((electron_energy - mu) / kt)


low = brentq(lambda w: unblocked(w) - 0.1, gap, gap + 2)
high = brentq(lambda w: unblocked(w) - 0.9, gap, gap + 2)
width = high - low
assert abs(width - 2 * np.log(9) * kt * m_e / m_r) < 1e-8

# Nonparabolic conduction energy at k_F from a two-band Hamiltonian
coupling = np.sqrt(gap * H2 / m_e) * k_f
two_band = np.linalg.eigvalsh([[gap, coupling], [coupling, 0.0]])[1] - gap
assert abs(two_band * (1 + two_band / gap) - e_f) < 1e-10


# Static estimate of gap narrowing for the transition at k_F
def density_at(energy):
    """Density from the integrated band density of states."""
    return quad(lambda e: (m_e / H2) ** 1.5 * np.sqrt(e)
                / (2 * np.pi**2), 0, energy)[0]


def narrowing(eps):
    kappa = np.sqrt(4 * np.pi * E2 / eps * 1.5 * density / e_f)
    d = 1e-3 * e_f
    slope = (density_at(e_f + d) - density_at(e_f - d)) / (2 * d)
    assert abs(4 * np.pi * E2 / eps * slope / kappa**2 - 1) < 1e-5
    # potential of the screening cloud at its own charge, in Fourier space
    cloud = quad(lambda q: 2 / np.pi * kappa**2 / (q**2 + kappa**2),
                 0, np.inf)[0]
    assert abs(cloud / kappa - 1) < 1e-7
    ratio = 2 * k_f / kappa
    closed = (k_f - kappa * np.arctan(ratio)
              + kappa**2 * np.log(1 + ratio**2) / (4 * k_f)) / np.pi
    summed = quad(lambda q: q / (2 * np.pi * k_f)
                  * np.log(((k_f + q)**2 + kappa**2)
                           / ((k_f - q)**2 + kappa**2)), 0, k_f)[0]
    assert abs(summed / closed - 1) < 1e-6
    return kappa, E2 * kappa / eps, E2 * closed / eps


# Finite photon wavevector: search over the empty final states
q_photon = 2 * np.pi * refractive_index * edge / HC
k_grid = np.linspace(k_f, 1.2 * k_f, 201)[:, None]
cosine = np.linspace(-1, 1, 201)[None, :]
hole_k2 = k_grid**2 + q_photon**2 - 2 * k_grid * q_photon * cosine
tilted = (gap + H2 * k_grid**2 / m_e + H2 * hole_k2 / m_h).min()
photon_change = tilted - edge
assert abs(photon_change
           + H2 / m_h * (2 * k_f * q_photon - q_photon**2)) < 1e-10

# Scales for electron-hole attraction and for metallic filling
exciton = E2**2 / (4 * H2) * m_r / eps_static**2
bohr = 2 * H2 * eps_static / (E2 * m_e)
mott = density ** (1 / 3) * bohr
assert mott > 0.25

print(f"gap E_g = {gap:.2f} eV")
print(f"masses m_e, m_h = {m_e:.2f}, {m_h:.2f} m_0")
print(f"reduced mass m_r = {m_r:.4f} m_0")
print(f"density n = {density_cm3:.1e} cm^-3 = {density:.3f} nm^-3")
print(f"hbar^2/2m_0 = {H2:.6f} eV nm^2")
print(f"Fermi wavevector k_F = {k_f:.4f} nm^-1")
print(f"conduction part E_F = {e_f:.4f} eV")
print(f"valence part = {e_val:.4f} eV")
print(f"total shift = {shift:.4f} eV")
print(f"valence share of shift = {100 * e_val / shift:.2f} %")
print(f"vertical edge E_opt = {edge:.4f} eV")
print(f"edge without k conservation = {gap + e_f:.4f} eV")
print(f"wavelength at E_g = {HC / gap:.1f} nm")
print(f"wavelength at E_opt = {HC / edge:.1f} nm")
for value in (1e19, 3e19, 1e20, 2e20):
    a, b = shift_parts(value * 1e-21, m_e, m_h)
    print(f"n = {value:.0e} cm^-3: E_F {a:.4f}, shift {a + b:.4f} eV")
for number, result in enumerate(box_results, 1):
    print(f"box {number}: vertical shift = {result[0]:.4f} eV")
    print(f"box {number}: any-k shift = {result[1]:.4f} eV")
    print(f"box {number}: transitions counted = {result[2]:.5f} nm^-3")
    print(f"box {number}: transitions from formula = {result[3]:.5f} nm^-3")
print(f"temperature = {temperature:.0f} K, k_B T = {kt:.5f} eV")
print(f"chemical potential change = {mu_shift:.5f} eV")
print(f"10-90 % width in photon energy = {width:.4f} eV")
print(f"two-band conduction energy = {two_band:.4f} eV")
print(f"nonparabolic change = {two_band - e_f:.4f} eV")
for name, eps in (("static", eps_static), ("high-freq", eps_high)):
    kappa, clouds, exchange = narrowing(eps)
    total = clouds + exchange
    print(f"{name} eps = {eps:.1f}: kappa = {kappa:.4f} nm^-1")
    print(f"  clouds {clouds:.4f} eV, exchange {exchange:.4f} eV")
    print(f"  narrowing {total:.4f} eV, net shift {shift - total:.4f} eV")
for mass in (0.5, 2.0):
    print(f"shift for m_h = {mass:.1f} m_0: "
          f"{sum(shift_parts(density, m_e, mass)):.4f} eV")
print(f"refractive index = {refractive_index:.1f}")
print(f"photon wavevector = {q_photon:.4f} nm^-1")
print(f"edge change from photon wavevector = {photon_change:.4f} eV")
print(f"exciton binding scale = {exciton:.4f} eV")
print(f"donor Bohr radius a_B* = {bohr:.3f} nm")
print(f"n^(1/3) a_B* = {mott:.3f} (rough metallic limit 0.25)")
print("success")
```

Running it gives:

```
gap E_g = 3.40 eV
masses m_e, m_h = 0.20, 1.00 m_0
reduced mass m_r = 0.1667 m_0
density n = 1.0e+20 cm^-3 = 0.100 nm^-3
hbar^2/2m_0 = 0.038100 eV nm^2
Fermi wavevector k_F = 1.4360 nm^-1
conduction part E_F = 0.3928 eV
valence part = 0.0786 eV
total shift = 0.4714 eV
valence share of shift = 16.67 %
vertical edge E_opt = 3.8714 eV
edge without k conservation = 3.7928 eV
wavelength at E_g = 364.7 nm
wavelength at E_opt = 320.3 nm
n = 1e+19 cm^-3: E_F 0.0846, shift 0.1016 eV
n = 3e+19 cm^-3: E_F 0.1760, shift 0.2112 eV
n = 1e+20 cm^-3: E_F 0.3928, shift 0.4714 eV
n = 2e+20 cm^-3: E_F 0.6235, shift 0.7482 eV
box 1: vertical shift = 0.4700 eV
box 1: any-k shift = 0.3917 eV
box 1: transitions counted = 0.04805 nm^-3
box 1: transitions from formula = 0.04822 nm^-3
box 2: vertical shift = 0.1590 eV
box 2: any-k shift = 0.1005 eV
box 2: transitions counted = 0.01448 nm^-3
box 2: transitions from formula = 0.01447 nm^-3
temperature = 300 K, k_B T = 0.02585 eV
chemical potential change = -0.00141 eV
10-90 % width in photon energy = 0.1363 eV
two-band conduction energy = 0.3556 eV
nonparabolic change = -0.0372 eV
static eps = 9.0: kappa = 0.8762 nm^-1
  clouds 0.1402 eV, exchange 0.0330 eV
  narrowing 0.1732 eV, net shift 0.2982 eV
high-freq eps = 5.3: kappa = 1.1418 nm^-1
  clouds 0.3102 eV, exchange 0.0455 eV
  narrowing 0.3558 eV, net shift 0.1156 eV
shift for m_h = 0.5 m_0: 0.5499 eV
shift for m_h = 2.0 m_0: 0.4321 eV
refractive index = 2.5
photon wavevector = 0.0490 nm^-1
edge change from photon wavevector = -0.0053 eV
exciton binding scale = 0.0280 eV
donor Bohr radius a_B* = 2.381 nm
n^(1/3) a_B* = 1.105 (rough metallic limit 0.25)
success
```
